Eisenhart potentials in parabolic coordinates and the generalised Runge–Lenz integral

1. Premises and the claim

I take one spinless, non-relativistic particle in three dimensions, in units in which its mass and ħ are both 1. The momentum is p = −i∇, the angular momentum is L = r × p, and the Hamiltonian is H = T + V with T = −Δ/2. In a vector product r is the position vector; elsewhere it is the distance from the origin. With cylindrical coordinates ρ, φ, z, I define the parabolic coordinates by

ξ = r + z,  η = r − z,  so that  r = (ξ + η)/2,  z = (ξ − η)/2,  ρ² = ξη.   (1)

The third coordinate is again φ. The symbols ∂ξ and ∂η denote derivatives with the other two parabolic coordinates fixed, and ∂ρ and ∂z denote derivatives with the other two cylindrical coordinates fixed. An operator acts on everything to its right. I state operator identities on smooth functions off the z axis, where ξ > 0 and η > 0.

By an Eisenhart potential in these coordinates I mean

V = [f(ξ) + g(η)]/(ξ + η),   (2)

with f and g real and smooth for positive arguments. Since p and L do not commute, I fix the ordering of (p × L)_z by symmetrising:

M = ½(p × L − L × p)_z.   (3)

I want to show that the Schrödinger equation with the potential (2) separates in ξ, η, φ, that

A = M + [ξ g(η) − η f(ξ)]/(ξ + η)   (4)

commutes with H, and that the eigenvalue of A is the separation constant. I then specialise to V = −k/r + Fz and work out the energies and the eigenvalues of A through second order in F.

2. The operator M in cylindrical coordinates

I insert L_x = y p_z − z p_y and L_y = z p_x − x p_z and keep the order of the factors:

(p × L)_z = p_x L_y − p_y L_x = z(p_x² + p_y²) − (p_x x + p_y y)p_z,

−(L × p)_z = L_y p_x − L_x p_y = z(p_x² + p_y²) − (x p_x + y p_y)p_z.

The canonical commutators give p_x x + p_y y = x p_x + y p_y − 2i. The mean of the two lines is therefore

M = z(p_x² + p_y²) − (x p_x + y p_y − i)p_z.

I abbreviate N = ρ∂ρ = x∂x + y∂y and write the transverse Laplacian as Δ⊥ = ρ⁻²(N² + ∂φ²), so that Δ = Δ⊥ + ∂z². Substituting p = −i∇ gives

M = −zΔ⊥ + (N + 1)∂z.   (5)

3. T and M from the same two operators

From (1), ∂ρ/∂ξ = ρ/(2ξ), ∂z/∂ξ = 1/2, ∂ρ/∂η = ρ/(2η) and ∂z/∂η = −1/2. The chain rule then reads

ξ∂ξ = ½(N + ξ∂z),  η∂η = ½(N − η∂z).   (6)

I introduce one operator for each parabolic coordinate:

D₁ = ∂ξ ξ ∂ξ + (4ξ)⁻¹∂φ²,  D₂ = ∂η η ∂η + (4η)⁻¹∂φ².   (7)

The first can be written as D₁ = ξ⁻¹[(ξ∂ξ)² + ¼∂φ²], so I need the square of ξ∂ξ. I apply ξ∂ξ to ½(Nψ + ξ∂zψ). On the functions Nψ and ∂zψ I use (6) again, and on the explicit factor ξ I use the product rule. Because N and ∂z commute,

(ξ∂ξ)² = ¼(N + ξ∂z)N + ¼ξ(N + ξ∂z)∂z + ½ξ∂z
       = ¼[N² + 2ξ(N + 1)∂z + ξ²∂z²].

Adding ¼∂φ² turns N² into ρ²Δ⊥ = ξηΔ⊥, and the factor ξ can be divided out. The reflection z → −z exchanges ξ with η and reverses ∂z, which gives D₂ from D₁. Thus

4D₁ = ηΔ⊥ + 2(N + 1)∂z + ξ∂z²,
4D₂ = ξΔ⊥ − 2(N + 1)∂z + η∂z².   (8)

In the sum of these two lines the mixed terms cancel, leaving 4(D₁ + D₂) = (ξ + η)Δ. In the combination ηD₁ − ξD₂ the terms in ∂z² cancel instead:

4(ηD₁ − ξD₂) = (η² − ξ²)Δ⊥ + 2(ξ + η)(N + 1)∂z.

Since η² − ξ² = −2z(ξ + η), the right side is 2(ξ + η)M by (5). I have obtained

T = −2(ξ + η)⁻¹(D₁ + D₂),  M = 2(ξ + η)⁻¹(ηD₁ − ξD₂).   (9)

Now I absorb f and g by defining

h₁ = −2D₁ + f(ξ),  h₂ = −2D₂ + g(η).   (10)

With (2), (4) and (9), the Hamiltonian and the proposed integral become

H = (ξ + η)⁻¹(h₁ + h₂),  A = (ξ + η)⁻¹(ξh₂ − ηh₁).   (11)

In ξH − A the terms in h₂ cancel, and in ηH + A the terms in h₁ cancel. These combinations involve multiplication from the left and no reordering, so (11) inverts to

h₁ = ξH − A,  h₂ = ηH + A.   (12)

4. Proof that A is conserved

The operator h₁ contains neither η nor ∂η, and h₂ contains neither ξ nor ∂ξ. Both contain ∂φ², but none of their coefficients depends on φ. Hence

[h₁, h₂] = 0,  [h₁, η] = 0,  [h₂, ξ] = 0.

I write C = [H, A]. The first two relations, with h₂ taken from (12), give

0 = [h₁, ηH + A] = η[h₁, H] + [h₁, A].

I evaluate the two commutators on the right with h₁ = ξH − A and the product rule for commutators:

[h₁, H] = [ξ, H]H + C,
[h₁, A] = [ξ, A]H + ξC.

The functions ξ and η commute, so η[ξ, H] + [ξ, A] = [ξ, ηH + A] = [ξ, h₂]. Collecting the terms, I find

0 = (ξ + η)C + [ξ, h₂]H.

The last term vanishes by the third relation, and ξ + η is positive. Therefore

[H, A] = 0.   (13)

The operator L_z = −i∂φ commutes with H and with A, because their coefficients are independent of φ. So H, A and L_z commute in pairs for every choice of f and g.

To read (13) as a conservation law I also need the symmetry of A. The derivatives listed above (6) give a Jacobian of magnitude (ξ + η)/(4ρ) for the change from ρ, z to ξ, η. The volume element is

dV = ¼(ξ + η) dξ dη dφ.

Its factor ξ + η cancels the prefactor in (11). What remains, h₁ + h₂ or ξh₂ − ηh₁, is symmetric with respect to dξ dη dφ: each h is symmetric by two integrations by parts, and each is multiplied by a function of the other coordinate. Thus H and A are symmetric on functions for which the boundary terms vanish. For a solution of the time-dependent Schrödinger equation on which these integrations by parts are allowed, d⟨A⟩/dt = i⟨[H, A]⟩ = 0.

5. Separation, and the meaning of the separation constant

I look for solutions of Hψ = Eψ of the form

ψ = X(ξ) Y(η) exp(imφ).

Here m is the eigenvalue of L_z, an integer because ψ is single-valued. In h₁ and h₂ I may now replace ∂φ² by −m². Multiplying the eigenvalue equation by ξ + η and using (11), I get (h₁ − Eξ)ψ + (h₂ − Eη)ψ = 0. Wherever XY is not zero, this says

[(h₁ − Eξ)X]/X + [(h₂ − Eη)Y]/Y = 0.

The first term is independent of η and the second is independent of ξ. Their sum is zero, so each is constant. I call the first constant −a and the second +a. Then h₁X = (Eξ − a)X and h₂Y = (Eη + a)Y, or, written out with primes for derivatives,

−2(ξX′)′ + [m²/(2ξ) + f(ξ) − Eξ]X = −aX,
−2(ηY′)′ + [m²/(2η) + g(η) − Eη]Y = +aY.   (14)

These are two ordinary differential equations that share the two parameters E and a. Conversely, I take any pair of solutions of (14) and act on their product with the operators (11):

Hψ = (ξ + η)⁻¹[(Eξ − a) + (Eη + a)]ψ = Eψ,

Aψ = (ξ + η)⁻¹[ξ(Eη + a) − η(Eξ − a)]ψ = aψ.

The separated solutions are therefore joint eigenfunctions of H, A and L_z, and the separation constant a is the eigenvalue of A.

One convention remains to be fixed. For a constant c, the change f → f + c, g → g − c leaves V unchanged, while by (4) it sends A to A − c. The zero of a is thus set by the way a constant is shared between f and g.

6. The converse

I next ask which axially symmetric potentials admit an integral of the form M + W. I take V and W to be arbitrary smooth functions of ξ and η. The case f = g = 0 of (13) gives [T, M] = 0, and two functions commute, so

[T + V, M + W] = [T, W] − [M, V].

With (9) this equals

−2(ξ + η)⁻¹{[D₁, W] + η[D₁, V] + [D₂, W] − ξ[D₂, V]}.

For a function U(ξ, η), the product rule shows that [D₁, U] is 2ξ(∂U/∂ξ)∂ξ plus a multiplication operator. Likewise [D₂, U] is 2η(∂U/∂η)∂η plus a multiplication operator. If the whole commutator vanishes, the coefficients of ∂ξ and ∂η must vanish separately:

∂W/∂ξ + η ∂V/∂ξ = 0,  ∂W/∂η − ξ ∂V/∂η = 0.   (15)

The first condition says that W + ηV is independent of ξ, and I call it g(η). The second says that W − ξV is independent of η, and I call it −f(ξ). Subtracting one from the other gives (ξ + η)V = f + g, which is (2). Then W = g − ηV = (ξg − ηf)/(ξ + η), which is the function in (4). Together with (13), this shows that an axially symmetric potential has an integral M + W, with W an axially symmetric function, if and only if it has the form (2).

7. A Coulomb centre in a uniform field

I now take V = −k/r + Fz, with k > 0 and F constant. By (1),

(ξ + η)V = −2k + ½F(ξ² − η²),

which is a function of ξ plus a function of η. I share the constant −2k equally and choose

f(ξ) = −k + ½Fξ²,  g(η) = −k − ½Fη².   (16)

The numerator in (4) becomes

ξg − ηf = −k(ξ − η) − ½Fξη(ξ + η).

I divide by ξ + η and use (ξ − η)/(ξ + η) = z/r and ξη = ρ². The result is

A = R_z − ½Fρ²,  with  R_z = ½(p × L − L × p)_z − kz/r.   (17)

R_z is the z component of the Runge–Lenz vector, in the convention in which that vector has the dimension of k. So the integral in the field is the Runge–Lenz component minus Fρ²/2.

I can confirm the sign and the factor ½ without parabolic coordinates. At F = 0, equation (13) says that R_z commutes with T − k/r. The terms of [H, A] that contain F are then [Fz, M] and [T, −½Fρ²]. From (5), [M, z] = N + 1, so the first is −F(N + 1). From the product rule, [Δ, ρ²] = 4(N + 1), so the second is +F(N + 1), and the two cancel. In the Heisenberg picture this means dR_z/dt = ½F d(ρ²)/dt.

8. The Coulomb states at zero field

I consider E < 0 and put E = −κ²/2 with κ > 0. I insert (16) into (14) and divide by 2κ. I use t = κξ as the variable in the first equation and t = κη in the second. With

K = −(d/dt) t (d/dt) + t/4 + m²/(4t),  λ = F/(4κ³),

the two equations become

(K + λt²)X = b₁X,  (K − λt²)Y = b₂Y,   (18)

where b₁ = (k − a)/(2κ) and b₂ = (k + a)/(2κ). The sum and the difference of these definitions are

k = κ(b₁ + b₂),  a = κ(b₂ − b₁).   (19)

Once b₁ and b₂ are known as functions of λ, the first relation fixes κ and hence E, and the second gives a.

At F = 0 both equations are the eigenvalue problem Ku = bu. I require u to be bounded at t = 0 and square-integrable on t > 0. The substitution u = t^(|m|/2) exp(−t/2) v(t) gives Kummer's equation,

t v″ + (|m| + 1 − t)v′ + [b − (|m| + 1)/2]v = 0.

The solution that keeps u bounded at the origin is the confluent hypergeometric series. It grows like exp(t) times a power of t unless it terminates, and it terminates when b − (|m| + 1)/2 is a non-negative integer j. The eigenvalues are therefore ν = j + (|m| + 1)/2, and the eigenfunctions, orthonormal with respect to dt, are

u_j(t) = √[j!/(j + |m|)!] t^(|m|/2) exp(−t/2) L_j^|m|(t),   (20)

with L_j^|m| the associated Laguerre polynomial.

I write n₁ and n₂ for the values of j in the ξ and η equations, and ν₁ and ν₂ for the corresponding eigenvalues. I define

n = ν₁ + ν₂ = n₁ + n₂ + |m| + 1,  q = ν₁ − ν₂ = n₁ − n₂.

Then (19) gives κ = k/n, and the zero-field values are

E⁽⁰⁾ = −k²/(2n²),  a⁽⁰⁾ = −kq/n.   (21)

For given n and m, the number q runs from −(n − |m| − 1) to n − |m| − 1 in steps of 2, which makes n − |m| values. Summing over |m| ≤ n − 1 gives n² states of the same energy. No two of them have the same pair (a, m), so A and L_z together label the states of the manifold.

9. Expansion in the field

For F > 0 the term −λt² in the η equation is unbounded below. I therefore define E and a in the field as the formal Rayleigh–Schrödinger power series that start from (21), and I determine their coefficients through F². At fixed m the eigenvalues of K are simple and spaced by 1, so non-degenerate perturbation theory applies to each equation in (18).

I need the matrix of t² in the basis (20). With the abbreviation w(s) = s² − m²/4, I have (j + 1)(j + |m| + 1) = w(ν + ½) and j(j + |m|) = w(ν − ½). The three-term recurrence of the Laguerre polynomials then takes the form

t u_j = 2ν u_j − √w(ν + ½) u_(j+1) − √w(ν − ½) u_(j−1).   (22)

In particular, the mean of t in u_j is 2ν. Applying (22) twice gives the non-zero elements of t²:

⟨j|t²|j⟩ = 4ν² + w(ν + ½) + w(ν − ½),
⟨j ± 1|t²|j⟩ = −(4ν ± 2)√w(ν ± ½),
⟨j ± 2|t²|j⟩ = √[w(ν ± ½) w(ν ± 3/2)].

The elements that would lead to a negative index vanish, because w(|m|/2) = 0. I write the eigenvalue of K + λt² as ν + λP(ν) + λ²Q(ν) + …. The first-order coefficient is the diagonal element,

P(ν) = 6ν² + (1 − m²)/2.   (23)

The second-order coefficient is the sum of the squared off-diagonal elements, each divided by the unperturbed eigenvalue minus that of the intermediate state. The denominator is −1 for j + 1 and +1 for j − 1, and these two states contribute

−(4ν + 2)²w(ν + ½) + (4ν − 2)²w(ν − ½) = −64ν³ − 16ν + 8m²ν.

The denominator is −2 for j + 2 and +2 for j − 2, and these contribute

−½w(ν + ½)w(ν + 3/2) + ½w(ν − ½)w(ν − 3/2) = −4ν³ − 3ν + m²ν.

The total is

Q(ν) = −ν(68ν² − 9m² + 19).   (24)

Through second order, then, b₁ = ν₁ + λP(ν₁) + λ²Q(ν₁) and b₂ = ν₂ − λP(ν₂) + λ²Q(ν₂). From ν₁ = (n + q)/2 and ν₂ = (n − q)/2 I have

ν₁² − ν₂² = nq,  ν₁² + ν₂² = (n² + q²)/2,
ν₁³ + ν₂³ = n(n² + 3q²)/4,  ν₁³ − ν₂³ = q(3n² + q²)/4.

The two combinations needed in (19) follow:

b₁ + b₂ = n(1 + 6qλ − Sλ²),
b₁ − b₂ = q + Bλ − qGλ²,   (25)

where

S = 17n² + 51q² − 9m² + 19,
B = 3n² + 3q² − m² + 1,
G = 51n² + 17q² − 9m² + 19.

The parameter λ still contains the unknown κ. To separate the two I put κ = σk/n and ε = Fn³/(4k³), so that λ = ε/σ³. The first relation in (19) becomes

1 = σ + 6qε/σ² − Sε²/σ⁵.   (26)

I insert σ = 1 + σ₁ε + σ₂ε² and compare powers of ε. The first power gives σ₁ + 6q = 0, and the second gives σ₂ − 12qσ₁ − S = 0. Hence

σ = 1 − 6qε + (S − 72q²)ε² + ….   (27)

The energy is E = −k²σ²/(2n²). Squaring (27) gives σ² = 1 − 12qε + 2(S − 54q²)ε² + …. Restoring F, I obtain E = E⁽⁰⁾ + E⁽¹⁾ + E⁽²⁾ + … with

E⁽¹⁾ = 3nqF/(2k),
E⁽²⁾ = −n⁴(17n² − 3q² − 9m² + 19)F²/(16k⁴).   (28)

The second relation in (19) becomes

−na/k = qσ + Bε/σ² − qGε²/σ⁵.

Here I use (27) and 1/σ² = 1 + 12qε + …. The coefficient of ε is B − 6q² = 3n² − 3q² − m² + 1. The coefficient of ε² is q(S − 72q² + 12B − G) = 2q(n² − q² − 6m² + 6). Thus a = a⁽⁰⁾ + a⁽¹⁾ + a⁽²⁾ + … with

a⁽¹⁾ = −n²(3n² − 3q² − m² + 1)F/(4k²),
a⁽²⁾ = −n⁵q(n² − q² − 6m² + 6)F²/(8k⁵).   (29)

To connect a⁽¹⁾ with the extra term in (17), I compute the mean of ρ² = ξη in the zero-field state. The volume element supplies the weight ξ + η, so the numerator is the integral of ξ²η + ξη² and the denominator is that of ξ + η, both taken with X²Y² dξ dη. Each factorises into means of t and t², which are 2ν and P(ν). Therefore

⟨ρ²⟩ = κ⁻²[2ν₂P(ν₁) + 2ν₁P(ν₂)]/(2n) = κ⁻²[6ν₁ν₂ + (1 − m²)/2].

With κ = k/n and 4ν₁ν₂ = n² − q², this is

⟨ρ²⟩ = n²(3n² − 3q² − m² + 1)/(2k²).   (30)

Comparison with (29) gives a⁽¹⁾ = −½F⟨ρ²⟩. The first-order change of the separation constant is the mean value of the term that the field adds to the Runge–Lenz component.

10. Numerical illustration: hydrogen, n = 30, in 100 V/cm

I model hydrogen as a spinless point electron and point proton with Coulomb attraction, in a uniform electric field ℰ along +z. With e the elementary charge, the field adds eℰz to the energy, where z is the coordinate of the electron relative to the proton. The relative motion has the reduced mass μ = m_e m_p/(m_e + m_p). I choose the units of length and energy as

ℓ = 4πε₀ħ²/(μe²) = 0.05295 nm,
E_μ = ħ²/(μℓ²) = 27.197 eV.

In these units the mass, ħ and k are all 1, and F = eℰℓ/E_μ. I quote energies as frequencies, dividing by Planck's constant, and I quote a in units of k = e²/(4πε₀).

For ℰ = 100 V/cm and n = 30, I get F = 1.95 × 10⁻⁸ and ε = 1.31 × 10⁻⁴. The manifold has 900 states, at the zero-field energy E⁽⁰⁾ = -3653.4 GHz. Neighbouring states of the same m differ by 2 in q. By (28) their first-order energies differ by 3nF, which is 11.5 GHz, and by (21) their zero-field values of a differ by 2/n = 0.0667.

Equations (21), (28) and (29) give the following values for the highest state with m = 0, a central one, the lowest one, and the state of largest m.

q = 29, m = 0:
E⁽¹⁾ = 167.07 GHz,  E⁽²⁾ = -1.61 GHz,
a⁽⁰⁾ = -0.96667,  a⁽¹⁾ = −7.80 × 10⁻⁴,  a⁽²⁾ = −2.17 × 10⁻⁶.

q = 1, m = 0:
E⁽¹⁾ = 5.76 GHz,  E⁽²⁾ = -1.93 GHz,
a⁽⁰⁾ = -0.03333,  a⁽¹⁾ = −0.0118,  a⁽²⁾ = −1.04 × 10⁻⁶.

q = −29, m = 0:
E⁽¹⁾ = -167.07 GHz,  E⁽²⁾ = -1.61 GHz,
a⁽⁰⁾ = 0.96667,  a⁽¹⁾ = −7.80 × 10⁻⁴,  a⁽²⁾ = 2.17 × 10⁻⁶.

q = 0, m = 29:
E⁽¹⁾ = 0,  E⁽²⁾ = -0.98 GHz,
a⁽⁰⁾ = 0,  a⁽¹⁾ = −0.00815,  a⁽²⁾ = 0.

By (30), the root-mean-square distance from the axis is 15.0 nm in the highest state and 58.3 nm in the state q = 1, m = 0. The term −Fρ²/2 accordingly has the larger effect in the central state, where |a⁽¹⁾| is 18 percent of the zero-field spacing of a.

For the highest state I also solve (18) and (19) in a finite basis, without expanding in λ. I keep the first 50 functions (20) with m = 0, diagonalise K + λt² and K − λt², take the eigenvalues with indices n₁ = 29 and n₂ = 0, counted upward from zero, and adjust κ until the first relation in (19) holds. The energy shift comes out as 165.51 GHz, against E⁽¹⁾ + E⁽²⁾ = 165.46 GHz. The change of a is −7.822 × 10⁻⁴, against a⁽¹⁾ + a⁽²⁾ = −7.819 × 10⁻⁴.

Finally I compare this state with the lowest m = 0 state of the next manifold, which has n = 31 and q = −30. At zero field that state lies higher by 231.9 GHz. At 100 V/cm, with both energies taken through second order, it lies lower by 114.1 GHz, so the two manifolds overlap. The two second-order energies are equal at ℰ = 67.0 V/cm. At that field the two states share both E and m, and A tells them apart: through second order its eigenvalue is -0.9672 for the state from n = 30 and +0.9672 for the state from n = 31.